**Dirac levels 2s1/2, 2p1/2 and 2p3/2 for a uniformly charged nucleus**

The program follows three one-electron levels from $Z=100$ to 185, where $Z$ is the nuclear charge, $R$ the nuclear radius, $W$ the energy with rest energy and $E=W-c^2$. It integrates the angle $\theta$, defined by $\tan\theta=F/G$ from the small and large radial functions $F$ and $G$. It asserts that every bound level agrees within 0.1 eV with a separate solution that joins a power series inside the sphere to Whittaker functions outside; the largest difference printed is $3\times10^{-4}$ eV. It also asserts that the 2s1/2–2p1/2 splitting grows with $Z$, that it scales at $Z=100$ as $R^{2\gamma}$ with $\gamma=\sqrt{1-(Z\alpha)^2}$ for small $R$, and that the size shift of 2p3/2 is positive and below 10 eV. At $Z=170$ it compares $\langle V\rangle/Z$ with finite-difference slopes at fixed radius and checks the node counts. The output shows a splitting of 79 eV at $Z=100$ and about 544 000 eV at $Z=180$, while the size shift of 2p3/2 reaches 0.22 eV at $Z=185$. The critical charge of 2p1/2 is 182.6, found both by integration and from a Bessel-function condition, so this level is absent at $Z=185$.

## Numerical verification

```python
"""Dirac levels 2s1/2, 2p1/2, 2p3/2 of one electron and a uniformly charged sphere.

Result under test: 2p1/2 falls far below 2s1/2 as Z grows and enters the
negative continuum before Z = 185, while nuclear size hardly moves 2p3/2.
Atomic units: c = 1/alpha, W = energy with rest energy, E = W - c^2,
G and F = large and small radial functions, kappa = -1, +1, -2 for
s1/2, p1/2, p3/2, R = nuclear radius, zeta = Z*alpha.
Road 1 integrates the angle theta, tan(theta) = F/G, from both ends.
Road 2 joins a power series inside the sphere to Whittaker functions outside
(or to a Bessel function at W = -c^2), in units of the Compton length.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import alpha, physical_constants
from scipy.integrate import odeint, simpson
from scipy.optimize import brentq

mp.mp.dps = 25
c = 1.0 / alpha
EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
R0_ANG = 1.2e-5
MASS_PER_CHARGE = 2.5
STATES = {"2s1/2": (-1, 1), "2p1/2": (1, 0), "2p3/2": (-2, 0)}


def radius(Z, scale=1.0):
    return scale * R0_ANG / ANG * (MASS_PER_CHARGE * Z) ** (1.0 / 3.0)


# ---------- road 1: integration of angle and log-amplitude in x = ln r ----------
def derivatives(theta, r, V, W, kappa):
    s, co = math.sin(2 * theta), math.cos(2 * theta)
    return [kappa * s - (W - V) * r / c + c * r * co,
            -kappa * co + c * r * s]


def inside(x, y, W, Z, R, kappa):
    r = math.exp(x)
    V = -Z / (2 * R) * (3 - (r / R) ** 2)
    return derivatives(y[0], r, V, W, kappa)


def outside(x, y, W, Z, R, kappa):
    r = math.exp(x)
    return derivatives(y[0], r, -Z / r, W, kappa)


def integrate(W, Z, R, kappa, points=2):
    r_start, r_mid, r_far = 1e-3 * R, 1.0 / Z, 60.0 / Z
    depth = 1.5 * Z / R
    if kappa < 0:
        first = -math.atan((W + depth - c * c) / c * r_start / (1 - 2 * kappa))
    else:
        first = math.pi / 2 - math.atan(
            (W + depth + c * c) / c * r_start / (2 * kappa + 1))
    last = -math.atan(math.sqrt((c * c - W - Z / r_far)
                                / (c * c + W + Z / r_far)))
    opts = dict(args=(W, Z, R, kappa), tfirst=True,
                rtol=1e-11, atol=1e-11, mxstep=50000)
    xa = np.linspace(math.log(r_start), math.log(R), points)
    xb = np.linspace(math.log(R), math.log(r_mid), points)
    xc = np.linspace(math.log(r_far), math.log(r_mid), points)
    ya = odeint(inside, [first, 0.0], xa, **opts)
    yb = odeint(outside, ya[-1], xb, **opts)
    yc = odeint(outside, [last, 0.0], xc, **opts)
    return (xa, ya), (xb, yb), (xc, yc)


def mismatch(W, Z, R, kappa, nodes):
    _, (_, yb), (_, yc) = integrate(W, Z, R, kappa)
    return yb[-1, 0] - yc[-1, 0] + nodes * math.pi


def level(Z, R, kappa, nodes):
    """Total energy W of the bound level, or None if it has left the gap."""
    if mismatch(-c * c, Z, R, kappa, nodes) < 0:
        return None
    return brentq(mismatch, -c * c, c * c - Z * Z / 10,
                  args=(Z, R, kappa, nodes), xtol=1e-7)


def averages(W, Z, R, kappa, nodes):
    """Mean radius, mean potential, weight of F, number of nodes of G."""
    a, b, (xc, yc) = integrate(W, Z, R, kappa, 2001)
    yc = yc.copy()
    yc[:, 0] -= nodes * math.pi
    yc[:, 1] += b[1][-1, 1] - yc[-1, 1]
    sums, signs = np.zeros(4), []
    for x, y in (a, b, (xc[::-1], yc[::-1])):
        r = np.exp(x)
        V = np.where(r < R, -Z / (2 * R) * (3 - (r / R) ** 2), -Z / r)
        weight = np.exp(2 * (y[:, 1] - b[1][-1, 1])) * r
        for i, q in enumerate((np.ones_like(r), r, V, np.sin(y[:, 0]) ** 2)):
            sums[i] += simpson(weight * q, x=x)
        signs.extend(np.sign(np.cos(y[:, 0])))
    found = int(np.sum(np.diff(signs) != 0))
    return sums[1] / sums[0], sums[2] / sums[0], sums[3] / sums[0], found


# ---------- road 2: analytic functions joined at the nuclear surface ----------
def inner_series(eps, zeta, kappa, Rc):
    plus = (eps + 1) * Rc + 1.5 * zeta
    minus = (eps - 1) * Rc + 1.5 * zeta
    size, low = 70, abs(kappa)
    g, f = [mp.mpf(0)] * size, [mp.mpf(0)] * size
    (g if kappa < 0 else f)[low] = mp.mpf(1)
    for n in range(low + 1, size):
        f3 = f[n - 3] if n >= 3 else 0
        g3 = g[n - 3] if n >= 3 else 0
        g[n] = (plus * f[n - 1] - zeta / 2 * f3) / (n + kappa)
        f[n] = (-minus * g[n - 1] + zeta / 2 * g3) / (n - kappa)
    return sum(g), sum(f)


def secant(fun, x0, x1):
    f0, f1 = fun(x0), fun(x1)
    for _ in range(40):
        x2 = x1 - f1 * (x1 - x0) / (f1 - f0)
        if abs(x2 - x1) < mp.mpf(10) ** -17:
            return x2
        x0, f0, x1, f1 = x1, f1, x2, fun(x2)
    raise RuntimeError("secant search did not converge")


def joined_level(Z, R, kappa, guess):
    """W/c^2 from Whittaker functions outside the sphere."""
    zeta, Rc = mp.mpf(Z) * alpha, mp.mpf(R) * c

    def condition(eps):
        lam = mp.sqrt(1 - eps ** 2)
        gamma = mp.sqrt(kappa ** 2 - zeta ** 2)
        order = zeta * eps / lam + 0.5
        b = mp.re(mp.whitw(order, gamma, 2 * lam * Rc))
        a = (kappa + zeta / lam) * mp.re(
            mp.whitw(order - 1, gamma, 2 * lam * Rc))
        G, F = mp.sqrt(1 + eps) * (a + b), mp.sqrt(1 - eps) * (a - b)
        g, f = inner_series(eps, zeta, kappa, Rc)
        return g * F - f * G

    start = mp.mpf(guess) / c ** 2
    return secant(condition, start, start + mp.mpf("1e-7"))


def critical_integrated(kappa, scale=1.0):
    return brentq(lambda Z: mismatch(-c * c, Z, radius(Z, scale), kappa, 0),
                  150, 210, xtol=1e-8)


def critical_bessel(kappa, guess):
    def condition(Z):
        zeta, Rc = Z * alpha, radius(Z) * c
        mu = 2j * mp.sqrt(zeta ** 2 - kappa ** 2)
        s = mp.sqrt(8 * zeta * Rc)
        G = mp.re(mp.besselk(mu, s))
        slope = -mp.re(mp.besselk(mu - 1, s) + mp.besselk(mu + 1, s)) / 2
        F = (s / 2 * slope + kappa * G) / zeta
        g, f = inner_series(mp.mpf(-1), zeta, kappa, Rc)
        return g * F - f * G
    return float(secant(condition, mp.mpf(guess) - 1, mp.mpf(guess) + 1))


# ---------- levels over the whole range ----------
charges = list(range(100, 181, 10)) + [185]
E, size_shift, worst = {}, {}, 0.0
for Z in charges:
    R = radius(Z)
    for name, (kappa, nodes) in STATES.items():
        W = level(Z, R, kappa, nodes)
        if W is None:
            E[Z, name] = None
            continue
        E[Z, name] = (W - c * c) * EV
        eps = joined_level(Z, R, kappa, W)
        worst = max(worst, abs(float(eps * c ** 2 - W)) * EV)
        if name == "2p3/2":
            point = mp.sqrt(1 - (mp.mpf(Z) * alpha) ** 2 / 4)
            size_shift[Z] = float((eps - point) * c ** 2) * EV
assert worst < 0.1, worst

print(f"rest energy mc^2 = {c*c*EV:.0f} eV, lower edge E = {-2*c*c*EV:.0f} eV")
print(f"radius constant r0 = {R0_ANG:.1e} angstrom, A/Z = {MASS_PER_CHARGE}")
print("Z, R (angstrom), E(2s1/2), E(2p1/2), E(2p3/2), 2s-2p1/2 gap (eV)")
gaps = []
for Z in charges:
    s, p1, p3 = (E[Z, name] for name in STATES)
    if p1 is None:
        text1, text2 = "not bound", "none"
    else:
        gaps.append(s - p1)
        text1, text2 = f"{p1:.0f}", f"{s-p1:.0f}"
    print(f"{Z} {radius(Z)*ANG:.3e} {s:.0f} {text1} {p3:.0f} {text2}")
print(f"largest difference of the two roads = {worst:.1e} eV")
assert [Z for Z in charges if E[Z, "2p1/2"] is None] == [185]
assert gaps[0] > 0 and np.all(np.diff(gaps) > 0) and gaps[-1] > 1e5

for name in STATES:
    print(f"{name}: E(Z=180)/E(Z=100) = {E[180, name]/E[100, name]:.3f}")
print(f"Z^2 law for the same ratio = {(180/100)**2:.3f}")
for Z in (100, 140, 180, 185):
    print(f"2p3/2 nuclear-size shift at Z={Z}: {size_shift[Z]:.2e} eV")
assert all(0 < shift < 10 for shift in size_shift.values())
assert E[180, "2p3/2"] / E[100, "2p3/2"] > (180 / 100) ** 2

# ---------- shrinking nucleus at Z = 100 ----------
gamma = math.sqrt(1 - (100 * alpha) ** 2)
W_point = c * c * math.sqrt((1 + gamma) / 2)
print(f"Z=100 point nucleus, E(2s1/2)=E(2p1/2) = {(W_point-c*c)*EV:.1f} eV")
small_gaps = []
for scale in (1.0, 0.1, 0.01):
    R, shifts = radius(100, scale), []
    for name in ("2s1/2", "2p1/2"):
        kappa, nodes = STATES[name]
        eps = joined_level(100, R, kappa, level(100, R, kappa, nodes))
        shifts.append((float(eps) * c * c - W_point) * EV)
    small_gaps.append(shifts[0] - shifts[1])
    print(f"radius x {scale}: shifts 2s {shifts[0]:.3f}, "
          f"2p1/2 {shifts[1]:.3f}, gap {small_gaps[-1]:.3f} eV")
power = math.log10(small_gaps[1] / small_gaps[2])
print(f"power of R in the gap = {power:.4f}, 2*gamma = {2*gamma:.4f}")
assert abs(power - 2 * gamma) < 0.03

# ---------- why the levels fall at different rates, Z = 170 ----------
Z, h = 170.0, 0.1
R, slopes = radius(Z), {}
print("Z=170: mean r (angstrom), weight of F, <V>/Z and dE/dZ at fixed R (eV)")
for name, (kappa, nodes) in STATES.items():
    W = level(Z, R, kappa, nodes)
    mean_r, mean_V, small, found = averages(W, Z, R, kappa, nodes)
    direct = (level(Z + h, R, kappa, nodes)
              - level(Z - h, R, kappa, nodes)) / (2 * h) * EV
    slopes[name] = mean_V / Z * EV
    print(f"{name}: {mean_r*ANG:.5f}, {small:.4f}, "
          f"{slopes[name]:.1f}, {direct:.1f}")
    assert found == nodes
    assert abs(direct / slopes[name] - 1) < 1e-4
assert slopes["2p1/2"] < slopes["2s1/2"] < slopes["2p3/2"] < 0

# ---------- critical charges ----------
for name, kappa in (("1s1/2", -1), ("2p1/2", 1)):
    Zc = critical_integrated(kappa)
    Zb = critical_bessel(kappa, Zc)
    print(f"critical charge {name}: integrated {Zc:.3f}, Bessel {Zb:.3f}")
    assert abs(Zc - Zb) < 1e-4
    if name == "2p1/2":
        assert 180 < Zc < 185
        Z_large = critical_integrated(kappa, 1.1)
        print(f"critical charge 2p1/2, radius 10% larger: {Z_large:.3f}")
        assert Z_large > Zc

print("all assertions hold")
```

It prints:

```
rest energy mc^2 = 510999 eV, lower edge E = -1021998 eV
radius constant r0 = 1.2e-05 angstrom, A/Z = 2.5
Z, R (angstrom), E(2s1/2), E(2p1/2), E(2p3/2), 2s-2p1/2 gap (eV)
100 7.560e-05 -42049 -42127 -35229 79
110 7.804e-05 -54151 -54401 -42963 250
120 8.033e-05 -69802 -70640 -51584 838
130 8.250e-05 -90873 -93870 -61142 2997
140 8.457e-05 -120453 -131686 -71698 11233
150 8.653e-05 -162569 -203198 -83326 40629
160 8.842e-05 -219871 -342577 -96116 122706
170 9.022e-05 -291247 -578880 -110179 287633
180 9.196e-05 -373822 -917385 -125655 543563
185 9.280e-05 -418808 not bound -133977 none
largest difference of the two roads = 3.0e-04 eV
2s1/2: E(Z=180)/E(Z=100) = 8.890
2p1/2: E(Z=180)/E(Z=100) = 21.777
2p3/2: E(Z=180)/E(Z=100) = 3.567
Z^2 law for the same ratio = 3.240
2p3/2 nuclear-size shift at Z=100: 5.46e-05 eV
2p3/2 nuclear-size shift at Z=140: 2.83e-03 eV
2p3/2 nuclear-size shift at Z=180: 1.32e-01 eV
2p3/2 nuclear-size shift at Z=185: 2.16e-01 eV
Z=100 point nucleus, E(2s1/2)=E(2p1/2) = -42141.1 eV
radius x 1.0: shifts 2s 92.516, 2p1/2 13.852, gap 78.663 eV
radius x 0.1: shifts 2s 4.100, 2p1/2 0.600, gap 3.500 eV
radius x 0.01: shifts 2s 0.177, 2p1/2 0.026, gap 0.151 eV
power of R in the gap = 1.3658, 2*gamma = 1.3675
Z=170: mean r (angstrom), weight of F, <V>/Z and dE/dZ at fixed R (eV)
2s1/2: 0.00567, 0.2014, -7906.4, -7906.4
2p1/2: 0.00136, 0.2254, -29517.3, -29517.3
2p3/2: 0.01288, 0.1078, -1474.4, -1474.4
critical charge 1s1/2: integrated 169.706, Bessel 169.706
critical charge 2p1/2: integrated 182.627, Bessel 182.627
critical charge 2p1/2, radius 10% larger: 184.458
all assertions hold
```
